# Donor Absorption Spectra from a Lanczos Resolvent, with Moment Checks: test program

```python
# Result under test: the infrared absorption of an anisotropic donor follows from
# a Lanczos continued fraction started on d|0> (d = x or z, |0> = ground state),
# and its moments obey the sum rules mu1 = hbar^2/(2 m_d), and so on.
# Units inside: a* and Ry* built from the transverse mass; gamma = m_t/m_l.
# Scaled coordinate z' = z/sqrt(gamma) gives H = -lap' - 2 f(theta)/r',
# f = 1/sqrt(1-(1-gamma) cos^2 theta). mu_k = sum |<n|d|0>|^2 (E_n-E_0)^k.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh, block_diag, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import roots_laguerre, eval_genlaguerre, lpmv, gammaln

# ---------- inputs (rough typical values for a shallow donor in silicon) ----------
m_t, m_l, eps = 0.19, 0.92, 11.4
density_cm3, half_width_meV, temperature = 1e15, 0.05, 10.0
real_binding_meV, cell_radius_nm = 45.0, 0.5
gamma = m_t / m_l
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9
ryd_meV = sc.physical_constants["Rydberg constant times hc in eV"][0] * 1e3
a_nm = bohr_nm * eps / m_t
ry = ryd_meV * m_t / eps**2
eta = half_width_meV / ry
cell_radius = cell_radius_nm / a_nm

# ---------- basis ----------
LAM, N_RAD, N_ANG, E_CUT, STEPS = 1.0, 60, 10, 100.0, 240
even = np.arange(0, 2 * N_ANG, 2)
odd = even + 1
cosn, cosw = np.polynomial.legendre.leggauss(80)
sinn = np.sqrt(1 - cosn**2)


def radial(n):
    """Radial matrices, exact by Gauss-Laguerre quadrature."""
    x, w = roots_laguerre(n + 5)
    k = np.arange(n)[:, None]
    norm = np.sqrt((2 * LAM)**3 / ((k + 1.0) * (k + 2.0)))
    r, wr = x / (2 * LAM), w / (2 * LAM)
    val = norm * eval_genlaguerre(k, 2, x[None, :])
    lower = eval_genlaguerre(np.maximum(k - 1, 0), 3, x[None, :]) * (k > 0)
    der = -LAM * val - 2 * LAM * norm * lower
    mat = {p: (val * wr * r**(p + 2)) @ val.T for p in (-2, -1, 0, 1, 2)}
    assert np.max(np.abs(mat[0] - np.eye(n))) < 1e-7
    mat["T"] = (der * wr * r**2) @ der.T
    scale = 2 * LAM + 1 / cell_radius
    rw = x / scale
    vw = norm * eval_genlaguerre(k, 2, 2 * LAM * rw[None, :])
    mat["well"] = (vw * w / scale * rw**2) @ vw.T
    mat.update(n=n, r=r, wr=wr, val=val, der=der)
    return mat


def theta(ls, m):
    """Polar functions normalised over cos(theta)."""
    return np.array([np.sqrt((2*l + 1) / 2 * np.exp(gammaln(l - m + 1)
                     - gammaln(l + m + 1))) * lpmv(m, l, cosn) for l in ls])


def hamiltonian(rad, ls, m, g, depth=0.0):
    th = theta(ls, m)
    f = 1 / np.sqrt(1 - (1 - g) * cosn**2)
    ang = (th * cosw * f) @ th.T
    one = np.eye(len(ls))
    return (np.kron(one, rad["T"] - depth * rad["well"])
            + np.kron(np.diag(ls * (ls + 1.0)), rad[-2])
            - 2 * np.kron(ang, rad[-1]))


def lowest(h, count=1):
    return eigh(h, subset_by_index=[0, count - 1])


def excite(rad_final, ground, pol):
    """Dipole-excited ground state, d = x or the scaled z'. The final radial set
    has one function more than the ground state, so nothing is cut off."""
    n_ground = len(ground) // N_ANG
    assert rad_final["n"] == n_ground + 1
    m, fac = (1, sinn / np.sqrt(2)) if pol == "x" else (0, cosn)
    ang = (theta(odd, m) * cosw * fac) @ theta(even, 0).T
    return np.kron(ang, rad_final[1][:, :n_ground]) @ ground


def moments(h, e0, v, kmax):
    out, u = [], v.copy()
    for _ in range(kmax + 1):
        out.append(v @ u)
        u = h @ u - e0 * u
    return np.array(out)


def cut_space(h, n, ecut):
    """Keep, in each l block, the eigenfunctions below the energy cut."""
    keep = []
    for i in range(h.shape[0] // n):
        e, u = eigh(h[i*n:(i+1)*n, i*n:(i+1)*n])
        keep.append(u[:, e < ecut])
    return block_diag(*keep)


def lanczos(h, e0, v, steps):
    q = np.zeros((steps, len(v)))
    a, b = np.zeros(steps), np.zeros(steps - 1)
    q[0] = v / np.linalg.norm(v)
    for j in range(steps):
        u = h @ q[j] - e0 * q[j]
        a[j] = q[j] @ u
        if j == steps - 1:
            break
        for _ in range(2):
            u -= q[:j + 1].T @ (q[:j + 1] @ u)
        b[j] = np.linalg.norm(u)
        q[j + 1] = u / b[j]
    return a, b


def green(z, a, b, mu0):
    tail = 0.0
    for j in range(len(a) - 1, 0, -1):
        tail = b[j - 1]**2 / (z - a[j] - tail)
    return mu0 / (z - a[0] - tail)


rad = radial(N_RAD)          # ground state
rad_f = radial(N_RAD + 1)    # final states

# ---------- hydrogen limit ----------
e_h, c_h = lowest(hamiltonian(rad, even, 0, 1.0))
h_p = hamiltonian(rad_f, odd, 1, 1.0)
v_h = excite(rad_f, c_h[:, 0], "x")
e_2p, c_2p = lowest(h_p)
f_h = (e_2p[0] - e_h[0]) * (c_2p[:, 0] @ v_h)**2
mu_h = moments(h_p, e_h[0], v_h, 3)
assert abs(e_h[0] + 1) < 1e-7 and abs(f_h - 2**13 / 3**9) < 1e-6
assert abs(mu_h[3] - 16 / 3) < 1e-4

# ---------- anisotropic ground state and sum-rule right-hand sides ----------
e0, c0 = lowest(hamiltonian(rad, even, 0, gamma))
e0, c0 = e0[0], c0[:, 0]
coef = c0.reshape(N_ANG, N_RAD)
th0 = theta(even, 0)
s2dth = np.array([np.sqrt((2*l + 1) / 2) * l * (lpmv(0, max(l - 1, 0), cosn)
                  - cosn * lpmv(0, l, cosn)) for l in even])
r, wr = rad["r"], rad["wr"]
psi = th0.T @ coef @ rad["val"]
dz_psi = (cosn[:, None] * (th0.T @ coef @ rad["der"])
          + (s2dth.T @ coef @ rad["val"]) / r)
weight = cosw[:, None] * wr * r**2
pz2 = np.sum(weight * dz_psi**2)
kin = c0 @ np.kron(np.eye(N_ANG), rad["T"]) @ c0
kin += c0 @ np.kron(np.diag(even * (even + 1.0)), rad[-2]) @ c0
px2 = (kin - pz2) / 2
f_ang = 1 / np.sqrt(1 - (1 - gamma) * cosn**2)
force = 2 * (f_ang * cosn - sinn**2 * (1 - gamma) * cosn * f_ang**3)
curv_z = -2 * np.sum(weight * force[:, None] / r**2 * psi * dz_psi)
z2 = np.sum(weight * psi**2 * (cosn[:, None] * r)**2)
x2 = np.sum(weight * psi**2 * (sinn[:, None] * r)**2) / 2
rule = {"x": [x2, 1.0, 4 * px2], "z": [z2, 1.0, 4 * pz2, 2 * curv_z]}

# ---------- Lanczos spectra for both polarisations ----------
inner = np.arange(N_ANG * (N_RAD + 1)).reshape(N_ANG, -1)[:, :-1].ravel()
res = {}
for pol, m in (("x", 1), ("z", 0)):
    h_full = hamiltonian(rad_f, odd, m, gamma)
    v_full = excite(rad_f, c0, pol)
    mu_full = moments(h_full, e0, v_full, 4)
    for k, tol in zip(range(len(rule[pol])), (1e-4, 2e-4, 2e-3, 5e-3)):
        assert abs(mu_full[k] / rule[pol][k] - 1) < tol, (
            pol, k, mu_full[k], rule[pol][k])
    # the same second moment with the top radial component dropped
    mu_drop = moments(h_full[np.ix_(inner, inner)], e0, v_full[inner], 2)
    err_keep = abs(mu_full[2] / rule[pol][2] - 1)
    err_drop = abs(mu_drop[2] / rule[pol][2] - 1)
    if pol == "x":
        assert err_drop > err_keep
    u = cut_space(h_full, N_RAD + 1, E_CUT)
    h, v = u.T @ h_full @ u, u.T @ v_full
    assert STEPS < len(v)
    a, b = lanczos(h, e0, v, STEPS)
    mu0 = v @ v
    ritz, s = eigh_tridiagonal(a, b)
    w = mu0 * s[0]**2
    # dense diagonalisation against Ritz lines
    e_d, c_d = eigh(h)
    w_d = (c_d.T @ v)**2
    assert np.max(np.abs(ritz[:3] - (e_d[:3] - e0))) < 1e-5
    assert np.max(np.abs(w[:3] / w_d[:3] - 1)) < 1e-3
    # the cut space changes the lines little
    e_f, c_f = lowest(h_full, 3)
    assert np.max(np.abs(e_f - e_d[:3])) < 1e-3
    # continued fraction against linear solves
    for energy in (ritz[0], ritz[1], 0.5 * (ritz[0] + ritz[1])):
        z = energy + 1j * eta
        direct = v @ np.linalg.solve((z + e0) * np.eye(len(v)) - h, v)
        assert abs(green(z, a, b, mu0) / direct - 1) < 1e-3
    # three steps: moments 0..5 exact, moment 6 not
    t3 = np.diag(a[:3]) + np.diag(b[:2], 1) + np.diag(b[:2], -1)
    exact = moments(h, e0, v, 6)
    short = np.array([mu0 * np.linalg.matrix_power(t3, k)[0, 0] for k in range(7)])
    dev = np.abs(short / exact - 1)
    assert np.max(dev[:6]) < 1e-8 and dev[6] > 1e-3
    mu_ritz = np.array([np.sum(w * ritz**k) for k in range(4)])
    assert abs(mu_ritz[1] - 1) < 1e-3
    # Lorentzian broadening: first moment grows logarithmically with the window
    grid = np.linspace(np.log(1e4), np.log(1e5), 201)
    en = np.exp(grid)
    y = -green(en + 1j * eta, a, b, mu0).imag / np.pi * en**2
    grow = np.sum((y[1:] + y[:-1]) / 2 * np.diff(grid))
    assert abs(grow / (eta / np.pi * mu0 * np.log(10)) - 1) < 0.01
    conv = []
    for k in (60, 120, 180, 240):
        rk = eigh_tridiagonal(a[:k], b[:k - 1], eigvals_only=True)
        conv.append(abs(rk[1] - (e_d[1] - e0)) * ry)
    res[pol] = dict(a=a, b=b, mu0=mu0, ritz=ritz, w=w, f=w * ritz, dim=len(v),
                    mu_full=mu_full, mu_ritz=mu_ritz, conv=conv, dev6=dev[6],
                    state=c_f[:, 0], bound=np.sum((w * ritz)[ritz < -e0]),
                    keep=err_keep, drop=err_drop)

# ---------- fourth moment has no basis limit ----------
rad_s, rad_sf = radial(N_RAD // 2), radial(N_RAD // 2 + 1)
e_s, c_s = lowest(hamiltonian(rad_s, even, 0, gamma))
mu_s = moments(hamiltonian(rad_sf, odd, 1, gamma), e_s[0],
               excite(rad_sf, c_s[:, 0], "x"), 4)
mu4_ratio = res["x"]["mu_full"][4] / mu_s[4]
mu3_ratio = res["x"]["mu_full"][3] / mu_s[3]
assert mu4_ratio > 1.5 and abs(mu3_ratio - 1) < 0.02, (mu4_ratio, mu3_ratio)

# ---------- independent road: anisotropic Gaussians in unscaled coordinates ----------
ga = np.repeat(0.01 * 2.1**np.arange(15), 3)
gb = ga * np.tile([1.2, 2.4, 4.8], 15)
P, Q = ga[:, None] + ga, gb[:, None] + gb
node, wt = np.polynomial.legendre.leggauss(60)
node, wt = (node + 1) / 2, wt / 2
q = P[..., None] + (Q - P)[..., None] * node**2
S0 = np.pi / P * np.sqrt(np.pi / Q)
kt, kl = 2 * np.outer(ga, ga) / P, 2 * np.outer(gb, gb) / Q
gauss = {"s": (S0, 2 * kt + gamma * kl, 2 * np.pi * (1 / q) @ wt),
         "x": (S0 / (2 * P), 4 * kt + gamma * kl,
               np.pi * ((1 - node**2) / q**2) @ wt),
         "z": (S0 / (2 * Q), 2 * kt + 3 * gamma * kl,
               2 * np.pi * (node**2 / q**2) @ wt)}


def gauss_lowest(kind):
    S, k, coul = gauss[kind]
    d = 1 / np.sqrt(np.diag(S))
    sv, su = eigh(S * np.outer(d, d))
    t = d[:, None] * su[:, sv > 1e-9] / np.sqrt(sv[sv > 1e-9])
    e, c = eigh(t.T @ (S * k - 2 * coul) @ t)
    return e[0], t @ c[:, 0]


eg, cg = gauss_lowest("s")
assert abs(eg - e0) < 1e-3, (eg, e0)
gauss_out = {}
for pol, mass_factor in (("x", 1.0), ("z", gamma)):
    ep, cp = gauss_lowest(pol)
    fg = (ep - eg) * (cp @ gauss[pol][0] @ cg)**2 / mass_factor
    assert abs(ep - e0 - res[pol]["ritz"][0]) < 2e-3
    assert abs(fg / res[pol]["f"][0] - 1) < 1e-2
    gauss_out[pol] = (-ep * ry, fg)

# ---------- absolute cross section, cubic average ----------
index = np.sqrt(eps)
a_cm = a_nm * 1e-7
pref = 4 * np.pi**2 * sc.fine_structure / index * a_cm**2
area_num = pref * ry * (2 * res["x"]["mu_ritz"][1]
                        + gamma * res["z"]["mu_ritz"][1]) / 3
area_SI = (2 * np.pi**2 * sc.fine_structure * sc.hbar**2 / (index * sc.m_e)
           * (2 / m_t + 1 / m_l) / 3)
area_rule = area_SI / sc.e * 1e3 * 1e4
assert abs(area_num / area_rule - 1) < 2e-3


def sigma(energy):
    s = {p: -green(energy + 1j * eta, res[p]["a"], res[p]["b"],
                   res[p]["mu0"]).imag / np.pi for p in "xz"}
    return pref * energy * (2 * s["x"] + gamma * s["z"]) / 3


# ---------- neglected effects ----------
target = -real_binding_meV / ry
depth = brentq(lambda d: lowest(hamiltonian(rad, even, 0, gamma, d))[0][0] - target,
               0.0, 200.0, xtol=1e-5)
e_cc, c_cc = lowest(hamiltonian(rad, even, 0, gamma, depth))
cc = {}
for pol, m in (("x", 1), ("z", 0)):
    h_cc = hamiltonian(rad_f, odd, m, gamma, depth)
    v_cc = excite(rad_f, c_cc[:, 0], pol)
    ep, cp = lowest(h_cc)
    assert abs(moments(h_cc, e_cc[0], v_cc, 1)[1] - 1) < 5e-3
    cc[pol] = ((ep[0] - e_cc[0]) * ry, (ep[0] - e_cc[0]) * (cp[:, 0] @ v_cc)**2,
               -ep[0] * ry)
kT = lambda t: sc.k * t / sc.e * 1e3
split = real_binding_meV + e0 * ry
upper = lambda t: 5 * np.exp(-split / kT(t)) / (1 + 5 * np.exp(-split / kT(t)))
th1 = theta(odd, 1)
shape = (th1 * cosw * (sinn**2 + gamma * cosn**2)) @ th1.T
state = res["x"]["state"]
rms_nm = np.sqrt(state @ np.kron(shape, rad_f[2]) @ state) * a_nm
spacing_nm = density_cm3**(-1 / 3) * 1e7

# ---------- output ----------
print(f"inputs: m_t = {m_t} m0, m_l = {m_l} m0, eps = {eps}, gamma = {gamma:.4f}")
print(f"a* = {a_nm:.3f} nm, Ry* = {ry:.3f} meV, refractive index = {index:.3f}")
print(f"half-width = {half_width_meV} meV, donor density = {density_cm3:.1e} cm^-3")
print(f"basis: {N_RAD} (ground) and {N_RAD+1} (final) radial x {N_ANG} angular, "
      f"lambda = {LAM} /a*, cut = {E_CUT} Ry*")
print(f"final-space dimension: x {res['x']['dim']}, z {res['z']['dim']}; steps {STEPS}")
print(f"hydrogen limit: f(1s-2p) = {f_h:.6f}, mu3 = {mu_h[3]:.5f} Ry*^3 a*^2")
print(f"1s binding = {-e0*ry:.3f} meV (Gaussian basis {-eg*ry:.3f} meV)")
for pol, names in (("x", ("2p+-", "3p+-", "4p+-")), ("z", ("2p0", "3p0", "4p0"))):
    d = res[pol]
    for i, name in enumerate(names):
        print(f"{name}: binding {-(d['ritz'][i]+e0)*ry:.3f} meV, transition "
              f"{d['ritz'][i]*ry:.3f} meV, f = {d['f'][i]:.4f}")
    print(f"  Gaussian basis, {names[0]}: binding {gauss_out[pol][0]:.3f} meV, "
          f"f = {gauss_out[pol][1]:.4f}")
    print(f"  summed f below threshold, {pol}: {d['bound']:.3f}")
    print(f"  {names[1]} Ritz error at 60,120,180,240 steps (meV): "
          + ", ".join(f"{c:.1e}" for c in d["conv"]))
    print(f"  scaled sum rules mu0.. ({pol}): "
          + ", ".join(f"{q:.5f}" for q in rule[pol]))
    print(f"  full-basis moments mu0..mu3: "
          + ", ".join(f"{q:.5f}" for q in d["mu_full"][:4]))
    print(f"  mu2 relative error: top radial component kept {d['keep']:.1e}, "
          f"dropped {d['drop']:.1e}")
    print(f"  Lanczos moments mu0..mu3: "
          + ", ".join(f"{q:.5f}" for q in d["mu_ritz"]))
    print(f"  relative miss of moment 6 after 3 steps: {d['dev6']:.3f}")
print(f"30 -> 60 radial functions: mu3 ratio {mu3_ratio:.5f}, mu4 ratio {mu4_ratio:.3f}")
print(f"integrated cross section: Lanczos {area_num:.4e}, rule {area_rule:.4e} meV cm^2")
for pol, name in (("z", "2p0"), ("x", "2p+-")):
    peak = sigma(res[pol]["ritz"][0])
    print(f"{name} peak: sigma = {peak:.3e} cm^2, absorption = "
          f"{peak*density_cm3:.1f} cm^-1")
print(f"central cell: binding {real_binding_meV} meV, radius {cell_radius_nm} nm, "
      f"depth {depth*ry:.0f} meV")
for pol, name in (("z", "2p0"), ("x", "2p+-")):
    print(f"  {name} with cell: transition {cc[pol][0]:.2f} meV, f = {cc[pol][1]:.4f}, "
          f"binding {cc[pol][2]:.3f} meV")
print(f"valley-orbit gap estimate = {split:.2f} meV")
print(f"upper valley-orbit share of neutral donors: {upper(temperature):.1e} at {temperature:.0f} K, "
      f"{upper(80.0):.2f} at 80 K")
print(f"1s binding with eps = 11.7: {-e0*ry*(eps/11.7)**2:.2f} meV")
print(f"2p+- rms radius = {rms_nm:.2f} nm, cubic-lattice donor spacing = {spacing_nm:.1f} nm")
print(f"Lorentz local-field factor (compact-centre extreme) = {((eps+2)/3)**2:.1f}")
print("every check passed")
```

Output:

```
inputs: m_t = 0.19 m0, m_l = 0.92 m0, eps = 11.4, gamma = 0.2065
a* = 3.175 nm, Ry* = 19.891 meV, refractive index = 3.376
half-width = 0.05 meV, donor density = 1.0e+15 cm^-3
basis: 60 (ground) and 61 (final) radial x 10 angular, lambda = 1.0 /a*, cut = 100.0 Ry*
final-space dimension: x 538, z 538; steps 240
hydrogen limit: f(1s-2p) = 0.416197, mu3 = 5.33333 Ry*^3 a*^2
1s binding = 31.230 meV (Gaussian basis 31.229 meV)
2p+-: binding 6.390 meV, transition 24.840 meV, f = 0.3151
3p+-: binding 3.117 meV, transition 28.113 meV, f = 0.0596
4p+-: binding 2.185 meV, transition 29.045 meV, f = 0.0210
  Gaussian basis, 2p+-: binding 6.390 meV, f = 0.3151
  summed f below threshold, x: 0.454
  3p+- Ritz error at 60,120,180,240 steps (meV): 1.6e-01, 3.9e-06, 2.7e-14, 2.2e-14
  scaled sum rules mu0.. (x): 0.57129, 1.00000, 2.38318
  full-basis moments mu0..mu3: 0.57129, 1.00000, 2.38318, 17.69259
  mu2 relative error: top radial component kept 2.9e-09, dropped 2.3e-03
  Lanczos moments mu0..mu3: 0.57129, 0.99991, 2.36667, 12.43863
  relative miss of moment 6 after 3 steps: 0.105
2p0: binding 11.497 meV, transition 19.733 meV, f = 0.6156
3p0: binding 5.491 meV, transition 25.739 meV, f = 0.0836
4p0: binding 3.314 meV, transition 27.916 meV, f = 0.0294
  Gaussian basis, 2p0: binding 11.497 meV, f = 0.6157
  summed f below threshold, z: 0.774
  3p0 Ritz error at 60,120,180,240 steps (meV): 1.2e-02, 3.8e-11, 6.2e-14, 6.2e-14
  scaled sum rules mu0.. (z): 0.83251, 1.00000, 1.51375, 6.30070
  full-basis moments mu0..mu3: 0.83251, 1.00000, 1.51375, 6.30015
  mu2 relative error: top radial component kept 9.3e-09, dropped 5.0e-03
  Lanczos moments mu0..mu3: 0.83251, 1.00003, 1.50960, 4.83774
  relative miss of moment 6 after 3 steps: 0.128
30 -> 60 radial functions: mu3 ratio 1.00026, mu4 ratio 2.073
integrated cross section: Lanczos 1.2583e-13, rule 1.2584e-13 meV cm^2
2p0 peak: sigma = 4.618e-14 cm^2, absorption = 46.2 cm^-1
2p+- peak: sigma = 2.288e-13 cm^2, absorption = 228.8 cm^-1
central cell: binding 45.0 meV, radius 0.5 nm, depth 421 meV
  2p0 with cell: transition 33.39 meV, f = 0.3725, binding 11.607 meV
  2p+- with cell: transition 38.58 meV, f = 0.1648, binding 6.424 meV
valley-orbit gap estimate = 13.77 meV
upper valley-orbit share of neutral donors: 5.7e-07 at 10 K, 0.40 at 80 K
1s binding with eps = 11.7: 29.65 meV
2p+- rms radius = 13.72 nm, cubic-lattice donor spacing = 100.0 nm
Lorentz local-field factor (compact-centre extreme) = 20.0
every check passed
```
